**Piezoresistance of n-type silicon from light to heavy doping**

For [100] stress, the program tests $\pi_{11}=-\frac23\,\Xi_u g(K-1)/[(2K+1)(C_{11}-C_{12})]$ and $\pi_{12}=-\pi_{11}/2$, with $g=F_{-1/2}(\eta)/[kT\,F_{1/2}(\eta)]=\langle1-f\rangle/kT$. Here $\Xi_u$ is the shear deformation potential, $C_{11}$ and $C_{12}$ are stiffnesses, $K$ is the ratio of longitudinal to transverse mass, $F_j$ are normalised Fermi integrals, $f$ is the occupation, and $\eta$ is the chemical potential above the valley bottom in units of $kT$. It asserts that both coefficients agree with a direct k-space sum in which the strain and the chemical potential are solved afresh. Further assertions cover the mean emptiness, the leading corrections at low and high density, the response for relaxation times that vary as a power of energy, and the factor from elastic intervalley scattering. At 300 K the output shows $\pi_{11}$ falling in magnitude from 81.8 to 37.6 in units of $10^{-11}$ Pa$^{-1}$ between electron densities of $10^{16}$ and $10^{20}$ cm$^{-3}$. It also gives the finite changes at 100 MPa, the change of the coefficient between 300 and 400 K, and rough estimates of several neglected effects. The exchange estimate sets an unscreened zero-temperature term against the 300 K value of $1/g$, so its factor of 1.225 is not a room-temperature result. With 300 K occupations the factor is about 1.32 without screening and about 1.06 with static Thomas–Fermi screening. The silicon parameters are rough typical values.

## Numerical check

```python
"""Piezoresistance of n-type silicon and its fall at heavy doping.

Result under test: for [100] stress X the resistivity coefficient is
  pi11 = -(2/3) Xi_u g (K-1) / ((2K+1)(C11-C12)),   pi12 = -pi11/2,
  g = F_{-1/2}(eta) / (kT F_{1/2}(eta)) = <1-f>/kT,
which runs from 1/kT (light doping) to 3/(2 E_F) (degenerate limit).
Symbols: Xi_u, Xi_d deformation potentials; C11, C12 stiffnesses;
K = m_l/m_t; eta = (chemical potential - valley bottom)/kT;
F_j normalised Fermi integrals; f occupation; E_F Fermi energy at T = 0
for electrons shared by six valleys; r exponent in tau ~ E^r.
Energies in eV, lengths in nm, stresses in Pa, densities in cm^-3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, gamma

# Rough typical silicon parameters
M_L, M_T = 0.92, 0.19
XI_U, XI_D = 9.0, 1.0
C11, C12 = 166e9, 64e9
EPS_R, ALPHA, DONOR_DEPTH = 11.7, 0.5, 0.045
TEMP = 300.0
F_SHARE = 0.3          # assumed share of scattering into other valley pairs

KB = const.k / const.e
HB2 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm
M_D = (M_L * M_T**2) ** (1 / 3)
K = M_L / M_T
PER_CM3 = 1e-21        # cm^-3 to nm^-3


def fermi(j, eta):
    """Normalised Fermi integral; the energy variable is u squared."""
    if j == -1:
        return expit(eta)
    top = np.sqrt(max(eta, 0) + 45)
    value = quad(lambda u: 2 * u**(2*j + 1) * expit(eta - u*u),
                 0, top, epsabs=0, epsrel=1e-11, limit=300)[0]
    return value / gamma(j + 1)


def n_c(temp):
    return 12 * (M_D * KB * temp / (4*np.pi*HB2))**1.5 / PER_CM3


def find_eta(n, temp):
    return brentq(lambda s: fermi(0.5, s) - n / n_c(temp), -30, 150,
                  xtol=1e-12)


def fermi_energy(n):
    return HB2 / M_D * (3 * np.pi**2 * n * PER_CM3 / 6) ** (2 / 3)


def response(n, temp, r=0.0):
    """Log derivative of valley conductivity; r=0 is also population."""
    eta = find_eta(n, temp)
    return fermi(r - 0.5, eta) / fermi(r + 0.5, eta) / (KB * temp)


def pi11(n, temp, anisotropy=K):
    factor = (anisotropy - 1) / (2 * anisotropy + 1)
    return -2/3 * XI_U * response(n, temp) * factor / (C11 - C12)


# Direct sum over k for one ellipsoidal valley (one octant, midpoints)
kT = KB * TEMP
step = 0.2
points = (np.arange(40) + 0.5) * step
k_l = points * np.sqrt(M_L * kT / HB2)
k_t = points * np.sqrt(M_T * kT / HB2)
KL, KT1, KT2 = np.meshgrid(k_l, k_t, k_t, indexing="ij")
ENERGY = HB2 * (KL**2 / M_L + (KT1**2 + KT2**2) / M_T)
V2_L = (2 * HB2 * KL / M_L) ** 2
V2_T = (2 * HB2 * KT1 / M_T) ** 2
cell = (k_l[1]-k_l[0]) * (k_t[1]-k_t[0])**2
WEIGHT = 2 * 2 * 8 * cell / (2*np.pi)**3   # spin, valley pair, octants


def pair_density(mu):
    return WEIGHT * expit((mu - ENERGY) / kT).sum() / PER_CM3


def stressed(n, stress):
    """Conductivities along x and y, and share of x valleys."""
    stiffness = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)
    strain = np.linalg.solve(stiffness, [stress, 0.0, 0.0])
    shifts = XI_D * strain.sum() + XI_U * strain
    mu = brentq(lambda m: sum(pair_density(m - s) for s in shifts)/n - 1,
                -0.8, 0.5, xtol=1e-14, rtol=1e-13)
    sig_x = sig_y = 0.0
    for axis, s in enumerate(shifts):
        f = expit((mu - s - ENERGY) / kT)
        window = f * (1 - f) / kT
        along_l = WEIGHT * (V2_L * window).sum()
        along_t = WEIGHT * (V2_T * window).sum()
        sig_x += along_l if axis == 0 else along_t
        sig_y += along_l if axis == 1 else along_t
    return sig_x, sig_y, pair_density(mu - shifts[0]) / n


# Test: piezoresistance and mean emptiness against the direct sum
for n in (1e16, 1e19, 1e20):
    plus, minus = stressed(n, 1e6), stressed(n, -1e6)
    direct_11 = -np.log(plus[0] / minus[0]) / 2e6
    direct_12 = -np.log(plus[1] / minus[1]) / 2e6
    assert abs(direct_11 / pi11(n, TEMP) - 1) < 1e-3
    assert abs(direct_12 / (-pi11(n, TEMP) / 2) - 1) < 1e-3
    mu0 = find_eta(n, TEMP) * kT
    assert abs(3 * pair_density(mu0) / n - 1) < 1e-6
    f0 = expit((mu0 - ENERGY) / kT)
    emptiness = (f0 * (1 - f0)).sum() / f0.sum()
    d_mu = 1e-4 * kT
    slope = np.log(pair_density(mu0 + d_mu) / pair_density(mu0 - d_mu))
    slope /= 2 * d_mu
    assert abs(slope * kT / emptiness - 1) < 1e-5
    assert abs(response(n, TEMP) / slope - 1) < 1e-5

# Test: leading corrections at both ends
low_n = 1e17
low_loss = 1 - kT * response(low_n, TEMP)
assert abs(low_loss / (low_n / (2**1.5 * n_c(TEMP))) - 1) < 0.02
cold = 30.0
ef20 = fermi_energy(1e20)
cold_loss = 1 - response(1e20, cold) * 2 * ef20 / 3
assert abs(cold_loss / (np.pi**2/12 * (KB*cold/ef20)**2) - 1) < 0.03
for n in np.logspace(16, 21, 11):
    assert response(n, TEMP) < min(1 / kT, 1.5 / fermi_energy(n))


# Test: energy-dependent relaxation time, from the transport integral
def transport(eta, r):
    top = np.sqrt(max(eta, 0) + 45)
    return quad(lambda u: 2 * u**(4 + 2*r) * expit(eta - u*u)
                * expit(u*u - eta), 0, top, epsabs=0, epsrel=1e-11,
                limit=300)[0]


for r in (-0.5, 0.0, 1.5):
    for n in (1e16, 1e20):
        eta = find_eta(n, TEMP)
        slope = np.log(transport(eta+1e-3, r) / transport(eta-1e-3, r))
        assert abs(slope / 2e-3 / (kT * response(n, TEMP, r)) - 1) < 1e-4
    assert abs(kT * response(1e15, TEMP, r) - 1) < 1e-3
    assert abs(response(1e20, cold, r) * ef20 / (1.5 + r) - 1) < 0.01


# Test: elastic intervalley scattering with shifted final states
def intervalley_slope(eta, share):
    """d ln(sigma_xx)/d(Delta/kT), Delta = rise of the x pair."""
    u = (np.arange(100000) + 0.5) * 1e-4
    e = u * u
    delta, logs = 1e-3, []
    for d in (delta, -delta):
        root = np.sqrt(e)
        up = np.sqrt(np.maximum(e + d, 0))
        down = np.sqrt(np.maximum(e - d, 0))
        rate_x = (1 - share) * root + share * up
        rate_y = (1 - share/2) * root + share/2 * down
        total = 0.0
        for rate, shift, weight in ((rate_x, 2*d/3, 1.0),
                                    (rate_y, -d/3, 2*K)):
            f = expit(eta - shift - e)
            total += weight * (2*u * e**1.5 / rate * f * (1-f)).sum()
        logs.append(np.log(total))
    return (logs[0] - logs[1]) / (2 * delta)


inter_gain = {}
for n in (1e16, 1e20):
    eta = find_eta(n, TEMP)
    base = intervalley_slope(eta, 0.0)
    expected = 2/3 * (K-1)/(2*K+1) * kT * response(n, TEMP, -0.5)
    assert abs(base / expected - 1) < 1e-3
    inter_gain[n] = intervalley_slope(eta, F_SHARE) / base
    # tolerance covers the threshold terms of order delta*log(delta)
    assert abs(inter_gain[n] - (1 + 0.75 * F_SHARE)) < 0.01


# Nonparabolic valleys: E(1 + alpha E) replaces E
def nonparabolic(n, alpha):
    a = alpha * kT
    u = (np.arange(10000) + 0.5) * 1e-3
    e = u * u
    g_e = e * (1 + a * e)
    states = np.sqrt(g_e) * (1 + 2*a*e) * 2*u * 1e-3 * 2/np.sqrt(np.pi)
    motion = g_e**1.5 / (1 + 2*a*e) * 2*u

    def density(s):
        return (states * expit(s - e)).sum()

    def sigma(s):
        f = expit(s - e)
        return (motion * f * (1 - f)).sum()

    s0 = brentq(lambda s: density(s) - n / n_c(TEMP), -30, 30, xtol=1e-12)
    h = 1e-3
    return [np.log(q(s0+h) / q(s0-h)) / (2*h*kT) for q in (density, sigma)]


for value in nonparabolic(1e20, 0.0):
    assert abs(value / response(1e20, TEMP) - 1) < 1e-4

# Exchange between electrons of one valley, unscreened, T = 0 form
k_f = (3 * np.pi**2 * 1e20 * PER_CM3 / 6) ** (1/3)
exchange = COULOMB / EPS_R * k_f / (3 * np.pi)
g20 = response(1e20, TEMP)
exchange_gain = 1 / (1 - g20 * exchange)
neutral = 12 * 1e16 / n_c(TEMP) * np.exp(DONOR_DEPTH / kT)

U = 1e11   # prints coefficients in units of 1e-11 per Pa
print(f"Masses m_l, m_t, density mass: {M_L}, {M_T}, {M_D:.4f} m_e")
print(f"Mass ratio K: {K:.3f}; (K-1)/(2K+1): {(K-1)/(2*K+1):.4f}")
print(f"Xi_u: {XI_U} eV; Xi_d used in direct sum: {XI_D} eV")
print(f"C11, C12: {C11/1e9:.0f}, {C12/1e9:.0f} GPa")
print(f"Temperature: {TEMP:.0f} K; kT: {kT*1e3:.2f} meV")
print(f"1/kT: {1/kT:.2f} per eV; N_c (six valleys): {n_c(TEMP):.3e} cm^-3")
print(f"Valley splitting at 100 MPa: {XI_U*1e8/(C11-C12)*1e3:.2f} meV")
print("n(cm^-3)  eta  E_F(meV)  <1-f>  g(1/eV)  1.5/E_F(1/eV)"
      "  pi11(1e-11/Pa)")
for n in (1e16, 1e17, 1e18, 1e19, 1e20):
    g, ef = response(n, TEMP), fermi_energy(n)
    print(f"{n:.0e} {find_eta(n, TEMP):7.3f} {ef*1e3:7.2f} {kT*g:7.4f}"
          f" {g:6.2f} {1.5/ef:8.2f} {pi11(n, TEMP)*U:8.2f}")
print(f"pi11 ratio, 1e20 to 1e16: {pi11(1e20,TEMP)/pi11(1e16,TEMP):.3f}")
print(f"pi12 at 1e16, 1e20: {-pi11(1e16,TEMP)*U/2:.2f},"
      f" {-pi11(1e20,TEMP)*U/2:.2f} x 1e-11/Pa")
for n in (1e16, 1e20):
    rest, load = stressed(n, 0.0), stressed(n, 1e8)
    print(f"n={n:.0e}, 100 MPa: resistivity change"
          f" {100*(rest[0]/load[0]-1):.2f} %,"
          f" linear {100*pi11(n,TEMP)*1e8:.2f} %")
    print(f"  x-valley share: {100*rest[2]:.2f} % -> {100*load[2]:.2f} %")
    print(f"  pi11(400 K)/pi11(300 K): {pi11(n,400)/pi11(n,300):.3f}")
print(f"At 1e20 and {cold:.0f} K: g {response(1e20,cold):.3f} per eV,"
      f" 1.5/E_F {1.5/ef20:.3f} per eV")
print("Neglected effects:")
for r in (-0.5, 1.5):
    print(f"  tau ~ E^{r}: response at 1e16, 1e20:"
          f" {response(1e16,TEMP,r):.2f}, {response(1e20,TEMP,r):.2f}"
          " per eV")
np_pop, np_sig = nonparabolic(1e20, ALPHA)
print(f"  nonparabolicity {ALPHA}/eV at 1e20: population {np_pop:.2f},"
      f" conductivity {np_sig:.2f} per eV")
print(f"  exchange at 1e20: {exchange*1e3:.2f} meV against 1/g"
      f" {1e3/g20:.2f} meV; g times {exchange_gain:.3f}")
print(f"  K = 3 instead of {K:.2f}: pi11 times"
      f" {pi11(1e20,TEMP,3.0)/pi11(1e20,TEMP):.3f}")
print(f"  intervalley share {F_SHARE}: response times"
      f" {inter_gain[1e16]:.3f} (1e16), {inter_gain[1e20]:.3f} (1e20)")
print(f"  volume strain per stress: {U/(C11+2*C12):.3f} x 1e-11/Pa")
print(f"  neutral per ionised donor at 1e16 (12 states at"
      f" {DONOR_DEPTH*1e3:.0f} meV): {100*neutral:.2f} %")
print("all tests passed")
```

Printed output:

```
Masses m_l, m_t, density mass: 0.92, 0.19, 0.3214 m_e
Mass ratio K: 4.842; (K-1)/(2K+1): 0.3596
Xi_u: 9.0 eV; Xi_d used in direct sum: 1.0 eV
C11, C12: 166, 64 GPa
Temperature: 300 K; kT: 25.85 meV
1/kT: 38.68 per eV; N_c (six valleys): 2.744e+19 cm^-3
Valley splitting at 100 MPa: 8.82 meV
n(cm^-3)  eta  E_F(meV)  <1-f>  g(1/eV)  1.5/E_F(1/eV)  pi11(1e-11/Pa)
1e+16  -7.917    0.16  0.9999  38.68  9406.33   -81.81
1e+17  -5.613    0.74  0.9987  38.63  2026.53   -81.72
1e+18  -3.299    3.44  0.9873  38.19   436.60   -80.78
1e+19  -0.881   15.95  0.8869  34.31    94.06   -72.57
1e+20   2.522   74.02  0.4596  17.78    20.27   -37.61
pi11 ratio, 1e20 to 1e16: 0.460
pi12 at 1e16, 1e20: 40.91, 18.80 x 1e-11/Pa
n=1e+16, 100 MPa: resistivity change -7.12 %, linear -8.18 %
  x-valley share: 33.33 % -> 26.22 %
  pi11(400 K)/pi11(300 K): 0.750
n=1e+20, 100 MPa: resistivity change -3.58 %, linear -3.76 %
  x-valley share: 33.33 % -> 29.90 %
  pi11(400 K)/pi11(300 K): 0.913
At 1e20 and 30 K: g 20.245 per eV, 1.5/E_F 20.265 per eV
Neglected effects:
  tau ~ E^-0.5: response at 1e16, 1e20: 38.67, 13.77 per eV
  tau ~ E^1.5: response at 1e16, 1e20: 38.68, 26.60 per eV
  nonparabolicity 0.5/eV at 1e20: population 18.89, conductivity 18.31 per eV
  exchange at 1e20: 10.32 meV against 1/g 56.25 meV; g times 1.225
  K = 3 instead of 4.84: pi11 times 0.795
  intervalley share 0.3: response times 1.225 (1e16), 1.225 (1e20)
  volume strain per stress: 0.340 x 1e-11/Pa
  neutral per ionised donor at 1e16 (12 states at 45 meV): 2.49 %
all tests passed
```
